# Ewald summation for a charged defect in an anisotropic dielectric cell

A supercell calculation of a charged defect ends in a decision: is the computed charge-transition level good enough to compare with a silicon band edge, or must the energy first be corrected for the periodic images of the charge? For the Si/SiO2 cell treated below, with relaxed ions and charge $\pm1$, the correction is 0.11 eV in a homogeneous medium and 0.15 eV with sharp layers, taking as the isolated system the same oxide film between two silicon half-spaces. Added to the energy of the charged cell, it lowers a $(+/0)$ level and raises a $(0/-)$ level by that amount. This note gives the sum that yields the correction in a homogeneous anisotropic medium, and estimates the error of using it at an interface.

## Model and result

Atomic units are used in the algebra, with the Gaussian factor $4\pi$. A charge $q$ sits on each site $\mathbf R$ of a lattice with cell volume $V$, and a uniform density $-q/V$ makes the cell neutral. The medium is linear and homogeneous, with a real, symmetric, positive definite tensor $\varepsilon$:

$$\nabla\cdot(\varepsilon\nabla\phi)=-4\pi\rho .$$

The cell average of $\phi$ is set to zero. Define

$$D=\sqrt{\det\varepsilon},\qquad s(\mathbf r)=\sqrt{\mathbf r\cdot\varepsilon^{-1}\mathbf r},\qquad p(\mathbf G)=\sqrt{\mathbf G\cdot\varepsilon\,\mathbf G}.$$

The potential at a charge, without that charge's own bare potential, is $qv$, where

$$v=\sum_{\mathbf R\ne0}\frac{\operatorname{erfc}(\gamma s)}{Ds}+\frac{4\pi}{V}\sum_{\mathbf G\ne0}\frac{e^{-p^2/4\gamma^2}}{p^2}-\frac{2\gamma}{D\sqrt\pi}-\frac{\pi}{V\gamma^2}.\tag{1}$$

The energy per cell is $\tfrac12\int\rho\phi\,d^3r$. The background contributes nothing, because it multiplies the zero average of $\phi$. With the self-energy removed, $E_{\rm per}=q^2v/2$. The isolated charge in the same medium has only the self-energy that was removed, so the quantity to add to the supercell energy is

$$E_{\rm corr}=-\tfrac12q^2v .$$

## Derivation

**Bare potential.** Put $\mathbf r=\varepsilon^{1/2}\mathbf u$. Then $\nabla_r=\varepsilon^{-1/2}\nabla_u$, so $\nabla_r\cdot\varepsilon\nabla_r=\nabla_u^2$. Since $d^3r=D\,d^3u$, $\delta(\mathbf r)=\delta(\mathbf u)/D$. The equation is now the vacuum one with charge $q/D$, and $|\mathbf u|=s$, so $\phi=q/(Ds)$.

**Splitting.** Write $1/s=\operatorname{erfc}(\gamma s)/s+\operatorname{erf}(\gamma s)/s$. For the smooth part,

$$\nabla_u^2\frac{\operatorname{erf}(\gamma u)}u=\frac1u\frac{d^2}{du^2}\operatorname{erf}(\gamma u)=-4\pi\,\frac{\gamma^3}{\pi^{3/2}}e^{-\gamma^2u^2},$$

so it is the potential of a unit Gaussian charge, whose transform is $e^{-p^2/4\gamma^2}$. The factor $D$ from $d^3r$ cancels the prefactor $1/D$, and $\mathbf G\cdot\mathbf r=(\varepsilon^{1/2}\mathbf G)\cdot\mathbf u$, so

$$\int\frac{\operatorname{erf}(\gamma s)}{Ds}e^{-i\mathbf G\cdot\mathbf r}d^3r=\frac{4\pi}{p^2}e^{-p^2/4\gamma^2}.$$

A lattice sum of a function has Fourier coefficients equal to its transform divided by $V$. The background cancels the $\mathbf G=0$ charge, which leaves the second term of (1).

**Average.** The smooth part without $\mathbf G=0$ averages to zero. The short-range part does not. Integration by parts gives

$$\int\frac{\operatorname{erfc}(\gamma s)}{Ds}d^3r=4\pi\int_0^\infty u\operatorname{erfc}(\gamma u)\,du=4\pi\frac{\gamma}{\sqrt\pi}\int_0^\infty u^2e^{-\gamma^2u^2}du=\frac{\pi}{\gamma^2}.$$

Its mean, $\pi/(V\gamma^2)$, must be subtracted: this is the last term.

**Self term.** At the origin the $\mathbf R=0$ short-range term less the bare potential is $-\operatorname{erf}(\gamma s)/(Ds)$. Since $\operatorname{erf}(x)\to2x/\sqrt\pi$, it tends to $-2\gamma/(D\sqrt\pi)$.

**Independence of $\gamma$.** Differentiate (1). The self term supplies the missing $\mathbf R=0$ term, and the background term supplies $\mathbf G=0$:

$$\frac{dv}{d\gamma}=-\frac{2}{D\sqrt\pi}\sum_{\mathbf R}e^{-\gamma^2s^2}+\frac{2\pi}{V\gamma^3}\sum_{\mathbf G}e^{-p^2/4\gamma^2}.$$

Poisson summation gives $\sum_{\mathbf R}e^{-\gamma^2s^2}=(D\pi^{3/2}/V\gamma^3)\sum_{\mathbf G}e^{-p^2/4\gamma^2}$, and the two terms cancel.

## Pseudocode and cost

```
points(vectors A, metric m, radius):
    M = A m A^T
    n_i runs over |n_i| <= radius*sqrt((M^-1)_ii)
    return lengths sqrt(n.M.n) that are <= radius

site_potential(A, eps):              # rows of A: lattice vectors
    V = |det A|;  D = sqrt(det eps);  B = 2 pi (A^-1)^T
    gamma = sqrt(pi)*(D/V)^(1/3);  x = 6
    s = points(A, eps^-1, x/gamma)   without zero
    p = points(B, eps, 2*gamma*x)    without zero
    return the four terms of (1)
```

The index bound follows from the Cauchy–Schwarz inequality in the metric $M$: $n_i^2\le(M^{-1})_{ii}\,\mathbf n\cdot M\mathbf n$. A strongly skewed basis makes the search box much larger than the ellipsoid inside it, so a reduced basis saves work.

At reach $x$ the numbers of vectors are approximately

$$N_R\simeq\frac{4\pi}{3}\frac{x^3D}{\gamma^3V},\qquad N_G\simeq\frac{4\pi}{3}\frac{(2\gamma x)^3V}{(2\pi)^3D}.$$

Their product does not depend on $\gamma$, so their sum is least when they are equal. This gives $\gamma^6=\pi^3D^2/V^2$, or $\gamma_0=\sqrt\pi(D/V)^{1/3}$, with $4x^3/(3\sqrt\pi)\approx162$ vectors in each sum at $x=6$, whatever the cell size, provided the cell is not extremely elongated. At that reach $\operatorname{erfc}(x)$ and $e^{-x^2}$ are about $10^{-17}$ and $10^{-16}$.

## What the tests establish

The general test uses lattice vectors $(4,0.3,-0.2)$, $(0.9,4.6,0.4)$, $(-0.7,0.8,5.3)$ and a tensor with diagonal $(3,5,2.2)$ and elements $\varepsilon_{xy}=0.6$, $\varepsilon_{xz}=0.2$, $\varepsilon_{yz}=-0.7$. With $\ell=(V/D)^{1/3}$, the dimensionless $vD\ell$ is $-2.67900412$. It varies by $8\times10^{-16}$ as $\gamma/\gamma_0$ runs from 0.5 to 2. Without the background term the spread is 3.75. That is the expected value: the omitted term, in these units, is $(\gamma_0/\gamma)^2$, which falls from 4 to 0.25.

Constancy in $\gamma$ is necessary but not sufficient. The proof above holds for any positive definite matrix, so a program that uses the wrong tensor consistently also passes. The flux through a sphere of radius $r$ tests the field equation in integrated form:

$$-\oint\mathbf n\cdot\varepsilon\nabla\phi\,dS=4\pi\left(1-\frac{4\pi r^3}{3V}\right)$$

for unit charge. At $r=0.8$ and 1.6 the largest relative error is $7\times10^{-9}$. Very near the charge, dropping the off-diagonal elements from $\phi$ alone would leave this flux unchanged, by reflection symmetry, so small spheres by themselves cannot confirm every element of the tensor.

A second definition avoids the splitting. Give each bare potential a factor $e^{-\kappa s}$. The lattice sum then has mean $4\pi/(V\kappa^2)$, and the origin term less its bare potential tends to $-\kappa/D$. Hence

$$v=\lim_{\kappa\to0}\left[\sum_{\mathbf R\ne0}\frac{e^{-\kappa s}}{Ds}-\frac{4\pi}{V\kappa^2}-\frac{\kappa}{D}\right].$$

In reciprocal space screening replaces $p^2$ by $p^2+\kappa^2$, so the remainder is a series in $\kappa^2$. Extrapolation from seven values, $\kappa\ell=0.8$ to 1.7, gives $-2.67900412$ again.

## The cubic constant

For a cube of edge $L$ and scalar $\varepsilon$, lengths scale out and $v=-\alpha/(\varepsilon L)$. Formula (1) gives $\alpha=2.837297479$. A direct sum confirms it. Take $L=\varepsilon=1$ and surround each unit charge by its own cube of background. With $C=\int_{\rm cube}d^3r/r=2.38007736$, the potential at the centre of $(2N+1)^3$ such cells is

$$S_N=\sum_{\mathbf n\ne0,\,|n_i|\le N}\frac1{|\mathbf n|}-(2N+1)^2C .$$

Each cell has no charge, dipole or quadrupole, so the sum converges; extrapolated in $N$ it is $-2.31369870$. Its mean potential is not zero, however. At small $k$ the cell density has the transform $-\tfrac{k^2}{6}\int\rho r^2d^3r$. Multiplication by $4\pi/k^2$ gives the integrated potential $-\tfrac{2\pi}{3}\int\rho r^2d^3r$. The point charge adds nothing to the second moment, and the background gives $-3\times\tfrac1{12}=-\tfrac14$. The mean is therefore $+\pi/6$, and

$$\alpha=2.31369870+0.52359878=2.8372975 .$$

## Elongated cells: the correction can change sign

Take a tetragonal cell, edge $L$ and height $H$, with $\varepsilon=\operatorname{diag}(\varepsilon_\parallel,\varepsilon_\parallel,\varepsilon_\perp)$. Set $\bar\varepsilon=\sqrt{\varepsilon_\parallel\varepsilon_\perp}$ and $H'=H\sqrt{\varepsilon_\parallel/\varepsilon_\perp}$. For each in-plane vector $\mathbf k\ne0$, the sum over $G_z=2\pi n/H$ follows from $\sum_n(n^2+b^2)^{-1}=(\pi/b)\coth\pi b$ with $b=kH'/2\pi$:

$$\frac{4\pi}{L^2H}\sum_{G_z}\frac1{\varepsilon_\parallel k^2+\varepsilon_\perp G_z^2}=\frac{2\pi}{L^2\bar\varepsilon k}\coth\frac{kH'}2 .$$

For $\mathbf k=0$, $\sum_{n\ne0}n^{-2}=\pi^2/3$ gives $\pi H/(3L^2\varepsilon_\perp)=\pi H'/(3L^2\bar\varepsilon)$. Write $\coth(y/2)=1+2/(e^y-1)$. The "1" produces a planar sum of $2\pi/k$, from which the bare potential removes the corresponding integral. What remains is the potential of a square lattice of charges with a planar background, $c_2/(L\bar\varepsilon)$. Here $c_2$ is the finite part of $\sum_{\mathbf n\ne0}|\mathbf n|^{-1}$; from the identity $\sum_{\mathbf n\ne0}|\mathbf n|^{-2t}=4\zeta(t)\beta(t)$, continued to $t=\tfrac12$, with $\beta(t)=\sum_{m\ge0}(-1)^m(2m+1)^{-t}$, it is $-3.90026$. The four shortest $\mathbf k$ give the leading exponential:

$$v=\frac1{L\bar\varepsilon}\left[c_2+\frac{\pi H'}{3L}+8e^{-2\pi H'/L}+\dots\right].\tag{2}$$

At $H'=L$ the terms shown give $-2.8381$, already close to $-\alpha$. For a tall cell the linear term wins: $v$ vanishes near $H'=3.72L$ and is positive beyond. A zero correction there is a cancellation between lateral images and the background, not evidence that the cell is large enough.

## Example: a charged defect in a Si/SiO2 cell

The cell has lateral edge 15 Å, 16 Å of silicon and 12 Å of oxide, so $H=28$ Å (2.8 nm). A unit charge sits at the middle of the oxide. The rough static permittivities are 11.7 and 3.9. For fields that vary slowly over a period, the in-plane electric field is common to both layers and the normal displacement is continuous, so

$$\varepsilon_\parallel=\frac{16(11.7)+12(3.9)}{28}=8.357,\qquad\varepsilon_\perp=\frac{28}{16/11.7+12/3.9}=6.300 .$$

Here $V=6300$ Å$^3$, $D=8.357\sqrt{6.300}=20.98$ and $\gamma_0=0.2647$ Å$^{-1}$. With $e^2/4\pi\epsilon_0=14.40$ eV Å, the terms of $q^2v/2$ in eV are:

| $\gamma/\gamma_0$ | real | reciprocal | self | background |
|---|---|---|---|---|
| 0.7 | 0.0583 | 0.0090 | −0.0718 | −0.1046 |
| 1.0 | 0.0149 | 0.0298 | −0.1025 | −0.0513 |
| 1.4 | 0.0018 | 0.0588 | −0.1435 | −0.0262 |

Each row totals $-0.1091$ eV, so $E_{\rm corr}=0.109$ eV (0.0040 hartree). The sums need 310 vectors at $\gamma_0$, and 530 and 536 in the other rows. Equation (2) reproduces the result by hand: $H'=32.25$ Å, the bracket is $-3.900+2.251=-1.649$, and $14.40\times1.649/(2\times15\times7.256)=0.109$ eV. A scalar permittivity equal to one third of the trace, 7.67, gives 0.122 eV, 12% more. With the tensor and edge held fixed, the correction vanishes at $H=48.5$ Å.

## How wrong is a homogeneous tensor here?

The defect lies within a few angstroms of a dielectric step, where the laminate average is not justified. Sharp layers can be solved directly. For in-plane wavevector $k$, the potential $g(z)$ of a unit charge at $z=0$ obeys $-(\epsilon g')'+\epsilon k^2g=4\pi\delta(z)$, where $\epsilon(z)$ is the local permittivity. Define $Y=-\epsilon g'/g$ for $z>0$. By symmetry the jump in $\epsilon g'$ gives $g(0)=2\pi/Y(0^+)$. The slope vanishes in the middle of the silicon, so at the interface $Y_{\rm Si}=\epsilon_{\rm Si}k\tanh(kd_{\rm Si}/2)$. In the oxide, at distance $\xi$ from the interface, $g\propto\cosh k\xi+(Y_{\rm Si}/\epsilon_{\rm ox}k)\sinh k\xi$. With $\tau=\tanh(kd_{\rm ox}/2)$ this gives

$$Y(0^+)=\epsilon_{\rm ox}k\,\frac{Y_{\rm Si}+\epsilon_{\rm ox}k\tau}{\epsilon_{\rm ox}k+Y_{\rm Si}\tau}.$$

For $k=0$ the charge and background give the displacement $(2\pi/L^2)(1-2z/H)$ for $0<z<H/2$. Averaging the potential drop from the charge gives

$$\phi(0)-\bar\phi=\frac{2\pi}{L^2}\int_0^{H/2}\frac{(1-2z/H)^2}{\epsilon(z)}dz .$$

This difference is what enters the energy, since the background now feels the mean potential. Subtracting the bulk-oxide part $2\pi/(\epsilon_{\rm ox}k)$ from each $\mathbf k\ne0$ term, and restoring its lattice value $c_2/(\epsilon_{\rm ox}L)$, gives the periodic energy $-0.273$ eV.

The isolated reference is one charge in the same film between silicon half-spaces, $\tanh(kd_{\rm Si}/2)\to1$. With $\eta=(\epsilon_{\rm ox}-\epsilon_{\rm Si})/(\epsilon_{\rm ox}+\epsilon_{\rm Si})=-0.5$, the excess over bulk oxide is $(2\pi/\epsilon_{\rm ox}k)\,2\eta e^{-kd_{\rm ox}}/(1-\eta e^{-kd_{\rm ox}})$, and

$$v_{\rm iso}=\int_0^\infty\frac{k\,dk}{2\pi}\,[\text{excess}]=-\frac{2\ln(1-\eta)}{\epsilon_{\rm ox}d_{\rm ox}},$$

or $-0.125$ eV in energy. The layered correction is $-0.125+0.273=0.148$ eV. The homogeneous tensor is 0.039 eV too small, 26% of the layered value. As a test of the layered formulas, cubic cells of edge 400 and 800 Å with the same film, extrapolated in inverse edge, give $\alpha=2.835$: distant images interact through silicon, as they should.

If the ions are held fixed, the oxide permittivity is roughly 2.1. The layered correction rises to 0.220 eV, while the homogeneous one falls slightly, to 0.105 eV. The fall follows from (2): the drop of $\varepsilon_\perp$ from 6.30 to 3.95 reduces $\bar\varepsilon$, but it also lengthens $H'$ and shrinks the bracket, and alone would give 0.088 eV. The drop of $\varepsilon_\parallel$ from 8.36 to 7.59 alone would give 0.122 eV. The two changes largely cancel. The permittivity must match the calculation: static if the ions relax around the charge, electronic if they do not.

## Use in real stacks

The permittivities are typical of silicon and its oxide, but a 12 Å film is very thin for a gate oxide. For a rough barrier of 3.1 eV and mass of 0.4 electron masses, the square-barrier tunnelling factor $e^{-2\lambda d_{\rm ox}/2}$, with $\lambda$ the decay constant of the wavefunction, is $10^{-3}$ from the defect to silicon, so a fixed charge state is itself an idealisation. The bulk-oxide field of the charge at the interface distance is 10 MV/cm; the image charges of the sharp layers raise the oxide-side field there to about 15 MV/cm. Both are of the order of the rough breakdown field of SiO2. Breakdown concerns a field sustained across the film, so this comparison does not show that linear response fails at the interface. The field grows as the inverse square of the distance, however, and much closer to the charge neither linearity nor a macroscopic permittivity is assured. At 300 K and $10^{17}$ carriers per cm$^3$ the Debye length in silicon is 129 Å and the energy scale $e^2/(8\pi\epsilon_0\epsilon_{\rm Si}\lambda_{\rm D})$, with $\lambda_{\rm D}$ that length, is 0.005 eV, a small effect at this density. It is not small in an accumulation or inversion layer: at $10^{19}$ carriers per cm$^3$, linear Debye screening in the silicon lowers the isolated energy of the charge in the film by 0.02 eV with carriers on one side and 0.03 eV with carriers on both. At $10^{17}$ carriers per cm$^3$, with relaxed ions and this isolated reference, the layer structure is the larger error of the homogeneous model: its 0.039 eV is 1.5 times the thermal energy, enough to change a Boltzmann occupation ratio by a factor of about 4.5 at fixed Fermi level.

Formula (1) is therefore suited to a bulk crystal whose defect charge is compact compared with the cell. For an interface cell like this one, use a layered model, and choose the isolated reference to match the stack that the level is meant to describe. With the same periodic cell and the charge 6 Å from the silicon, the correction is 0.148 eV for a film between silicon half-spaces, 0.196 eV for thick oxide on silicon, and 0.092 eV for the film between silicon and a metal gate. These differences exceed the 0.039 eV error of the homogeneous tensor. Neither model includes the atomic structure of the interface, the spread of the defect charge or the alignment of potentials between cells, and the layered numbers hold for a centred point charge: moving it 3 Å off centre changes 0.148 eV to 0.140 eV, and spreading it into a Gaussian of standard deviation 2 Å gives 0.133 eV.

## Computed results

```
Triclinic test, scaled site potential v D l: -2.67900412
  same from Yukawa real-space sum: -2.67900412
  spread over gamma/gamma0 = 0.5 to 2.0: 7.9e-16
  spread without background term: 3.7500
  largest relative flux error: 6.8e-09
  terms summed at gamma/gamma0 = 0.6, 1, 1.7: [792, 314, 824]
Cubic constant alpha, Ewald: 2.837297479
Cubic constant alpha, neutral cubes: 2.837297479
Integral of 1/r over unit cube: 2.38007736
Neutral-cube sum before mean shift: -2.31369870
Square-lattice constant c2: -3.90026492
Example edge, Si, SiO2 thickness: 15.0, 16.0, 12.0 angstrom
Cell height: 28.0 angstrom = 2.80 nm
Permittivity Si, SiO2 static, SiO2 electronic: 11.7, 3.9, 2.1
Laminate permittivity parallel, normal: 8.3571, 6.3000
Coulomb constant: 14.399645 eV angstrom
Balanced gamma0: 0.264670 1/angstrom
Energy terms q^2 v/2 in eV: real, reciprocal, self, background, total
  gamma/gamma0 0.7: 0.058297, 0.008985, -0.071755, -0.104599, -0.109072
    vectors real, reciprocal: 476, 54
  gamma/gamma0 1.0: 0.014937, 0.029751, -0.102507, -0.051253, -0.109072
    vectors real, reciprocal: 152, 158
  gamma/gamma0 1.4: 0.001755, 0.058833, -0.143510, -0.026150, -0.109072
    vectors real, reciprocal: 70, 466
Correction, homogeneous tensor: 0.10907 eV = 0.004008 hartree
Scalar mean permittivity: 7.6714
Correction, scalar mean permittivity: 0.12172 eV
Height of zero correction: 48.506 angstrom
Layered periodic energy, bulk self removed: -0.27288 eV
Layered isolated energy, bulk self removed: -0.12476 eV
Correction, sharp layers: 0.14813 eV
Homogeneous minus layered: -0.03905 eV (-26.4 percent)
Large-cell constant from layers: 2.8354
Frozen-ion correction, homogeneous: 0.10453 eV
Frozen-ion correction, sharp layers: 0.22041 eV
Temperature and carrier density: 300 K, 1e+17 cm^-3
Thermal energy: 0.0259 eV
Debye length in Si: 129.3 angstrom
Carrier-screening energy scale: 0.0048 eV
Rough barrier and tunnelling mass: 3.1 eV, 0.4 m_e
Tunnelling factor, defect to Si: 1.1e-03
Bulk-oxide field at interface distance: 10.3 MV/cm
```
